Why high vacuum does not decompose every metal oxide

Q: A metal oxide in air is held together by the oxygen around it. If I put it in a chamber at room temperature and pump the oxygen down to 10⁻⁷ Pa, twelve decades below standard pressure, almost nothing is left to hold it. So every metal oxide should fall apart into metal and oxygen in high vacuum. Those that seem to survive are just slow.

A: Part of that is right. Lowering the oxygen pressure does favour release, and some oxides do survive because they are slow. But "almost nothing left" has to be compared with something. What pressure would the oxide itself maintain if it stood in a closed box together with its metal?

Q: Some equilibrium pressure, I suppose. I took it to be larger than that of a good vacuum.

A: Let us calculate it. Write the reaction for one O₂ molecule:

(2x/y) M + O₂ ⇌ (2/y) MₓOᵧ

Let D₀ be the energy needed at 0 K to run it from right to left, releasing one O₂. With E the 0 K energies per formula unit or molecule, zero-point energy included,

D₀ = (2x/y) E_M + E_O₂ − (2/y) E_oxide.

It is positive for a bound oxide. Note the unit: an energy quoted per O atom must be doubled before it is used here.

Q: And at finite temperature?

A: Two thermal terms are added. The gas contributes Δμ(T,p), the chemical potential of O₂ measured from the energy of the molecule in its vibrational ground state. The solids contribute the change in their vibrational free energy. I use a simple model: each oxygen atom in the oxide brings three oscillators of quantum ε, and the metal's own vibrations are the same in metal and oxide. One O₂ takes away two atoms, hence six oscillators. The levels of one oscillator, counted from its ground state, give the sum

1 + e^(−ε/kT) + e^(−2ε/kT) + … = 1/(1 − e^(−ε/kT)),

so the thermal free energy of all six is

F_s = 6kT ln(1 − e^(−ε/kT)).

This is negative. Releasing the oxygen removes it from the solid, so it enters with a minus sign:

ΔG_release = D₀ + Δμ(T,p) − F_s(T).

The oxide can decompose if ΔG_release < 0. I assume pure solids, with metal as the solid product, and neglect surface energies and the small pressure–volume terms of the solids.

Q: Then Δμ must carry the effect of the vacuum. How does it depend on pressure?

A: For N molecules of an ideal gas in volume V, the partition function is q^N/N!, where

q = (V/λ³) · 3 · z_rot · z_vib,  λ = h/√(2πmkT).

The factor 3 counts the spin states of the triplet ground state. The free energy is F = −kT ln(q^N/N!), and for large N, ln N! ≈ N ln N − N. Differentiating with respect to N gives

Δμ = −kT ln q + kT ln N = −kT ln(q/N).

Now use V/N = kT/p. With z_vib = 1/(1 − e^(−ħω/kT)),

Δμ = kT ln[pλ³/(3 z_rot kT)] + kT ln(1 − e^(−ħω/kT)).

For rotation, summing over all levels would give kT/B when kT is much larger than the rotational constant B. But ¹⁶O nuclei are spinless bosons, so the total wave function must not change sign when they are exchanged. The electronic ground state of O₂ does change sign, so the rotational part must too, which leaves the odd levels. They make up half the sum:

z_rot = kT/(2B).

Q: Where do B and ω come from?

A: From an electronic-structure calculation of O₂ with the hybrid functional PBE0, spin-unrestricted, in the def2-TZVP basis. Energies at five bond lengths were joined by a quartic polynomial. Its minimum lies at 2.254 bohr, which gives B = 1.837×10⁻⁴ eV, and its curvature gives ħω = 0.2125 eV. The level is approximate, but Δμ depends on B only through a logarithm, and at 300 K the vibration is hardly excited.

Q: Put in numbers for room temperature.

A: At 300 K, kT = 0.02585 eV, or 4.14×10⁻²¹ J, and λ = 1.782×10⁻¹¹ m. Take standard pressure p° = 10⁵ Pa first. Then

p°λ³/kT = 1.37×10⁻⁷,
3z_rot = 3 × 0.02585/(2 × 1.837×10⁻⁴) = 211.

The ratio is 6.5×10⁻¹⁰, its logarithm is −21.16, and so

Δμ(300 K, p°) = −0.547 eV.

Going to 10⁻⁷ Pa multiplies the pressure by 10⁻¹² and adds

kT ln 10⁻¹² = 0.02585 × (−27.63) = −0.714 eV,

which makes Δμ = −1.261 eV.

Q: Twelve decades of pumping, and all I gain is 0.7 eV?

A: Yes. The pressure acts through its logarithm, at 0.0595 eV per decade at this temperature. For the solid I choose ε = 0.05 eV, which gives F_s = −0.024 eV. The release energy at which ΔG_release vanishes is then

D* = F_s − Δμ = −0.024 + 1.261 = 1.237 eV per O₂.

An oxide with D₀ above D* does not decompose into metal and O₂ in that vacuum, even if it is given unlimited time. Whether it can lose part of its oxygen and become a lower oxide is a separate question, with its own release energy. Three further decades, down to 10⁻¹⁰ Pa, raise D* only to 1.416 eV.

Q: So an oxide that binds its oxygen by 3 eV per O₂ is simply stable there. What is its equilibrium pressure?

A: Separate the pressure from the rest of the chemical potential,

Δμ(T,p) = Δμ(T,p°) + kT ln(p/p°),

and set ΔG_release = 0:

D₀ + Δμ(T,p°) + kT ln(p_eq/p°) − F_s = 0.

Solving for the pressure,

p_eq = p° exp{[−D₀ + F_s − Δμ(T,p°)]/kT}.

For D₀ = 3 eV the bracket is −3 − 0.024 + 0.547 = −2.477 eV. Divided by kT this is −95.8, so

p_eq = 10⁵ Pa × e^(−95.8) ≈ 2.4×10⁻³⁷ Pa.

Your vacuum of 10⁻⁷ Pa contains about 4×10²⁹ times more oxygen than this oxide needs to be stable. Seen from the oxide, it is a strongly oxidizing atmosphere.

Q: A pressure of 10⁻³⁷ Pa is not a pressure. No gauge could read it, and there would not be one molecule in the chamber.

A: It is a statement about an average. The volume per molecule at p_eq is

kT/p_eq = 4.14×10⁻²¹ J / 2.4×10⁻³⁷ Pa ≈ 1.7×10¹⁶ m³.

We can see what this means in a sealed box of volume V that holds oxide and metal but starts with no gas. The state with N released molecules has the statistical weight

w_N = a^N/N!,  a = q e^(−D₀/kT) e^(F_s/kT).

The factor q^N/N! belongs to the gas, e^(−D₀/kT) is the price of each release, and e^(F_s/kT) accounts for the six lost oscillators. The weights sum to e^a. Since N/N! = 1/(N−1)!, the mean number is

⟨N⟩ = e^(−a) Σ N a^N/N! = e^(−a) · a · e^a = a.

Inserting q shows that akT/V is just the p_eq found above. For a box of 1 m³, a = 1/(1.7×10¹⁶) ≈ 6×10⁻¹⁷. Nearly always the box holds no released molecule at all; the tiny pressure expresses the probability of finding one.

Q: My chamber is not sealed, though. The pump takes away every molecule that comes off. Equilibrium is never reached, so the oxide must keep losing oxygen until it is gone.

A: The pump does not take away every molecule. It maintains 10⁻⁷ Pa, and those molecules strike the surface too. We need the balance of the two flows. With number density n = p/kT, the number striking unit area per unit time is

n ∫₀^∞ v √(m/2πkT) e^(−mv²/2kT) dv = n √(m/2πkT) · (kT/m) = p/√(2πmkT),

where v is the velocity component towards the surface. Let a fraction s of these molecules be taken up. In equilibrium at p_eq, detailed balance requires emission to equal uptake, so the emission is s p_eq/√(2πmkT). If the surface stays in the condition of metal–oxide coexistence, it emits at the same rate when the gas is thinner. The net loss of O₂ is therefore

J = s (p_eq − p)/√(2πmkT).

For the 3 eV oxide in your vacuum, J is negative: any metal present would be oxidized, not the oxide reduced.

Q: Then give me a perfect vacuum, p = 0. Now J is positive for every oxide.

A: In that limit your claim about the direction is correct. Δμ goes to −∞ as p → 0 at any T > 0, and no finite D₀ can compensate for it. But look at the rate. At 300 K, with the O₂ mass of 2 × 15.995 u,

1/√(2πmkT) ≈ 2.69×10²² molecules per m², second and pascal.

Take s = 1, its largest possible value. The 3 eV oxide then emits

J = 2.4×10⁻³⁷ × 2.69×10²² ≈ 6.5×10⁻¹⁵ m⁻² s⁻¹.

Let one layer hold 10¹⁹ O atoms per m². Each molecule removes two, so the layer lasts

10¹⁹/(2 × 6.5×10⁻¹⁵) ≈ 8×10³² s,

or some 10²⁵ years. No kinetic barrier has been assumed here. The slowness follows from the binding energy itself, because a small p_eq also means a small emission.

Q: Many oxides are bound more strongly than that. Does 10 eV per O₂ just make the same story more extreme?

A: For O₂, yes: p_eq is about 6×10⁻¹⁵⁵ Pa. But another vapour then matters more. The oxide can also give off single O atoms. Equilibrium between atoms and molecules requires

2μ_O = μ_O₂.

Let D_m be the dissociation energy of O₂ at 0 K. One atom lies D_m/2 above half a molecule. Its ground term has 3 spin and 3 orbital states, nine in all if the fine-structure splitting is neglected, so on the same energy scale

μ_O = D_m/2 + kT ln[p_O λ_O³/(9kT)].

At metal–oxide coexistence μ_O₂ = −D₀ + F_s. Half of this must equal μ_O, and solving for p_O gives

p_O = (9kT/λ_O³) exp[−(D₀ − F_s + D_m)/(2kT)].

The same PBE0 calculation, with the energy of the free atom added, gives D_m = 5.29 eV. The measured value is about 5.12 eV; unlike B, D_m enters exponentially, so using the measured value would raise p_O by more than a decade and lower the crossing found below from 5.5 to about 5.3 eV. For D₀ = 10 eV the result is p_O ≈ 5×10⁻¹¹⁷ Pa, some 38 decades above the pressure of O₂.

Q: Why should atoms win, when splitting the molecule costs energy?

A: Because an atom takes only half as much oxygen out of the solid. Apart from thermal terms, one molecule costs D₀ and one atom costs (D₀ + D_m)/2. The atom is cheaper once D₀ exceeds D_m. The prefactors move the crossing a little. Since λ_O³ = 2^(3/2) λ³, the ratio of the pressures at 300 K is

p_O/p_eq = [9/(2^(3/2) × 211)] exp[(D₀ − F_s − D_m)/(2kT)].

The bracket in front is 0.0151. The ratio reaches 1 when the exponent equals ln(1/0.0151) = 4.2, that is, when

D₀ = D_m + F_s + 8.4kT ≈ 5.29 − 0.02 + 0.22 ≈ 5.5 eV.

Above this value, p_eq of O₂ still fixes the oxygen chemical potential, but it underestimates the total loss. For the 10 eV oxide the verdict is unaffected: with the atoms included, every barrier removed and the metal staying behind as a solid, a layer would last about 5×10¹¹² s. That last condition matters. One O atom costs (D₀ + D_m)/2 ≈ 7.6 eV here, more than the sublimation energy of most metals, so the metal would evaporate as well. For an oxide MO losing M and O atoms at equal rates, the cost per atom is the mean of the two energies; with a sublimation energy of 3 eV this shortens the time by nearly forty decades, which still leaves it immeasurably long.

Q: Yet people do remove oxides by heating them in vacuum. If vacuum is so weak, why does that work?

A: Not every oxide leaves by releasing O₂. Silicon dioxide on silicon, for example, goes off as SiO vapour. But where O₂ release is the route, heating works because temperature acts on the large term. Write β = 1/kT and differentiate

ln(p_eq/p°) = −βD₀ + βF_s − βΔμ(T,p°).

The logarithm in βΔμ contains λ³, 1/kT and 1/z_rot, which vary as T^(−3/2), T⁻¹ and T⁻¹. Together they give T^(−7/2), or β^(7/2), and the derivative of (7/2) ln β is 7/(2β) = 7kT/2. The vibrational terms give the mean thermal energies

U_vib = ħω/(e^(βħω) − 1),  U_s = 6ε/(e^(βε) − 1).

Therefore

d ln p_eq/dβ = −ΔH,  ΔH = D₀ + 7kT/2 + U_vib − U_s.

For the 3 eV oxide at 300 K, 7kT/2 = 0.090 eV, U_s = 0.051 eV and U_vib is negligible, so ΔH = 3.04 eV. To bring p_eq up to 10⁻⁷ Pa, ln p_eq must rise by ln(4.1×10²⁹) = 68.2. If ΔH is held constant, β must fall by 68.2/3.04 = 22.4 eV⁻¹, from 38.7 to 16.3 eV⁻¹. That corresponds to roughly 710 K. Solving the full equation numerically gives 720 K.

Above that temperature the oxide is unstable in your vacuum. To reach the same point at 300 K by pumping, you would have to remove another 30 decades of pressure. The vacuum does help the heating, since at a higher oxygen pressure the required temperature would be higher.

Q: Then I turn my claim around. If an oxide survives in vacuum at room temperature, it must be bound by more than 1.24 eV.

A: That does not follow either. Take D₀ = 0.8 eV. The bracket in the formula for p_eq is −0.8 − 0.024 + 0.547 = −0.277 eV, the exponent is −10.7, and

p_eq ≈ 2.2 Pa.

In air, with about 2×10⁴ Pa of oxygen, this oxide is stable. At 10⁻⁷ Pa it is not. Here your original picture gives the right direction.

Q: And it is gone at once?

A: Without a barrier it goes fast. The emission is 2.2 × 2.69×10²² ≈ 5.9×10²² m⁻² s⁻¹, and a layer lasts 8×10⁻⁵ s. This is an upper limit on the rate: it requires the surface to stay at 300 K while the release absorbs about 8 kW per m², and the pump to carry the gas away. A thick sample has many layers and takes correspondingly longer. Now suppose that an arriving O₂ molecule is taken up only if its motion towards the surface carries at least the energy E_b. The flux integral then starts at v_b = √(2E_b/m):

∫_{v_b}^∞ v e^(−mv²/2kT) dv = (kT/m) e^(−E_b/kT).

Compared with the full integral, the fraction taken up is

s = e^(−E_b/kT).

Q: But that is a barrier for going in. I am asking about coming out.

A: Detailed balance connects them. At p_eq the two flows are equal, so a barrier that reduces uptake reduces emission by the same factor. Since p_eq contains e^(−D₀/kT), the emission contains e^(−(D₀+E_b)/kT): on its way out the oxygen must climb the release energy and then the barrier. The equilibrium pressure itself is unchanged, because s cancels from the balance.

With E_b = 1 eV, s = e^(−38.7) ≈ 1.6×10⁻¹⁷ at 300 K. The layer time becomes

8.4×10⁻⁵ s / 1.6×10⁻¹⁷ ≈ 5×10¹² s,

about 170 000 years. The oxide is thermodynamically unstable and kinetically frozen. The residual gas hardly enters, since p/p_eq is about 5×10⁻⁸. Single atoms offer no quick way around the barrier: their equilibrium pressure here is 10⁻³⁹ Pa, while s p_eq is 3.5×10⁻¹⁷ Pa.

Q: How would I tell a frozen oxide from a stable one?

A: Not by watching it at room temperature, and not just by warming it in vacuum. At 500 K the model gives p_eq ≈ 8×10⁵ Pa and s ≈ 8×10⁻¹¹, and a layer is lost in about 3 s. But compare an oxide with D₀ = 1.5 eV and E_b = 0.3 eV. It is stable at 300 K and 10⁻⁷ Pa, yet D₀ + E_b is the same, so at 500 K it loses a layer just as fast. The loss into vacuum shows only the sum. What separates the two oxides is p_eq at 300 K. You can calculate it from D₀ and the thermal terms, or obtain it from measurements with metal and oxide both present and the reaction running in both directions.

Q: If I compute D₀ from first principles, how good must it be?

A: That depends on the question. At 300 K an error of 0.1 eV per O₂ moves p_eq by 0.1/0.0595 ≈ 1.7 decades, so a calculated p_eq may be wrong by many powers of ten. The verdict on decomposition into metal needs only the sign of D₀ − D*. But D* is not exact either: it depends on the vibrations of the solids, which our simple model only estimates, and for real oxides this can shift the threshold by about 0.1 eV. The 3 eV oxide lies 1.8 eV above the threshold, and an error of a few tenths of an eV changes nothing. For an oxide calculated at 1.2 eV, the same error leaves the answer open.

Q: And where could the whole argument fail, even with a good D₀?

A: Where the process is not the one we wrote down. An oxide may decompose to a lower oxide instead of to metal; that step has its own release energy, which must be used in place of D₀. The metal or a metal-bearing molecule may evaporate. Hydrogen or carbon monoxide in the residual gas may carry oxygen away as water or carbon dioxide, so the gauge reading alone does not settle the matter; p in our formulas is the partial pressure of O₂. An oxide with no metal beside it may also lose a little oxygen by forming vacancies, without decomposing.

Q: Then my claim should read: high vacuum makes an oxide decompose only if its equilibrium oxygen pressure is above the oxygen pressure in the chamber, and even then only if the release is fast enough.

A: For decomposition into solid metal and oxygen, yes. At 300 K and 10⁻⁷ Pa, in this model, the first condition means less than about 1.2 eV per O₂. The second is a separate question about barriers, and the value of p_eq cannot answer it alone.
